# How Deep a Terahertz Field Penetrates Heavily Doped Silicon: a program that tests the result

```python
# Result under test: the 1/e field depth of a 1 THz wave in doped silicon is
#   depth0 = sqrt(2 rho / (mu0 omega)),
# changed to first order by the factor 1 + d/2 - a/2, where
#   d = omega eps rho  (displacement current / dc conduction current),
#   a = omega tau      (carrier inertia).
# rho: dc resistivity, eps: lattice permittivity, tau: relaxation time,
# omega: angular frequency. Fields vary as exp(-i omega t). SI units inside.
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import gamma

q, m0, kB = const.e, const.m_e, const.k
mu0, eps0, hbar = const.mu_0, const.epsilon_0, const.hbar

# Inputs: rough typical values for heavily doped n-type silicon
freq = 1e12
omega = 2 * np.pi * freq
rho = 0.01e-2
eps_r = 11.7
eps = eps_r * eps0
mobility = 140e-4
m_long, m_trans = 0.916, 0.19
temperature = 300.0

m_cond = 3 / (1 / m_long + 2 / m_trans)
tau = mobility * m_cond * m0 / q
density = 1 / (q * mobility * rho)
depth0 = np.sqrt(2 * rho / (mu0 * omega))
d = omega * eps * rho
a = omega * tau


def closed_depth(resistivity, inertia, displacement):
    """Depth from the closed form with both corrections."""
    base = np.sqrt(2 * resistivity / (mu0 * omega))
    P = 1 / (1 + inertia**2)
    Q = inertia / (1 + inertia**2) - displacement
    return base / np.sqrt(np.hypot(P, Q) + Q)


def numerical_depth(sigma, permittivity):
    """Solve the wave equation on a grid and measure the decay of |E|."""
    intervals = 6000
    step = 14 * depth0 / intervals
    k_squared = 1j * omega * mu0 * (sigma - 1j * omega * permittivity)
    size = intervals - 1
    bands = np.ones((3, size), dtype=complex)
    bands[1] = -2 + k_squared * step**2
    source = np.zeros(size, dtype=complex)
    source[0] = -1.0                      # unit field at the surface
    field = solve_banded((1, 1), bands, source)
    first, last = intervals // 14, 4 * intervals // 14
    return (last - first) * step / np.log(abs(field[first] / field[last]))


# Conductivity from Newton's equation for a carrier in a unit ac field
period = 1 / freq
samples = 400
times = period * (1 + np.arange(samples) / samples)
motion = solve_ivp(
    lambda t, v: q / (m_cond * m0) * np.cos(omega * t) - v / tau,
    (0, 2 * period), [0.0], method="DOP853", t_eval=times,
    rtol=1e-10, atol=1e-14)
assert motion.success
velocity = 2 * np.mean(motion.y[0] * np.exp(1j * omega * times))
sigma_motion = density * q * velocity
sigma_drude = (1 / rho) / (1 - 1j * a)
assert abs(sigma_motion / sigma_drude - 1) < 1e-6

# Six-valley average: response along a general direction is isotropic
direction = np.array([1.0, 2.0, -0.5])
direction /= np.linalg.norm(direction)
response = np.zeros(3)
for axis in range(3):
    masses = np.full(3, m_trans)
    masses[axis] = m_long
    response += direction / masses / 3
assert np.allclose(response, direction / m_cond, rtol=1e-12)

# Depth with each piece of physics switched on separately
depth_disp = closed_depth(rho, 0.0, d)
depth_inert = closed_depth(rho, a, 0.0)
depth_full = closed_depth(rho, a, d)
grid_ohmic = numerical_depth(1 / rho, 0.0)
grid_full = numerical_depth(sigma_motion, eps)
# Grid dispersion is below one part in a million, so 1e-5 is ample
assert abs(grid_ohmic / depth0 - 1) < 1e-5
assert abs(numerical_depth(1 / rho, eps) / depth_disp - 1) < 1e-5
assert abs(numerical_depth(sigma_motion, 0.0) / depth_inert - 1) < 1e-5
assert abs(grid_full / depth_full - 1) < 1e-5

# First-order coefficients measured from the numerical fields
small = 0.01
coef_disp = (numerical_depth(1 / rho, small * eps) / grid_ohmic - 1) \
    / (small * d)
sigma_small = (1 / rho) / (1 - 1j * small * a)
coef_inert = (numerical_depth(sigma_small, 0.0) / grid_ohmic - 1) \
    / (small * a)
# The remainder is of order small*a, about one part in a thousand
assert abs(coef_disp - 0.5) < 0.002
assert abs(coef_inert + 0.5) < 0.002
depth_first = depth0 * (1 + d / 2 - a / 2)
assert abs(depth_first / depth_full - 1) < 0.02
assert 4.5e-6 < depth0 < 5.5e-6
assert max(abs(depth_disp / depth0 - 1), abs(depth_inert / depth0 - 1)) < 0.1

# Degeneracy: reduced Fermi level from the carrier density
u = np.linspace(1e-6, 8, 8001)
x = u**2                                  # energy / kT
dx_du = 2 * u
m_dos = 6**(2 / 3) * (m_long * m_trans**2)**(1 / 3) * m0
N_c = 2 * (m_dos * kB * temperature / (2 * np.pi * hbar**2))**1.5


def occupation(eta):
    return 1 / (1 + np.exp(x - eta))


def filling(eta):
    return 2 / np.sqrt(np.pi) * simpson(
        np.sqrt(x) * occupation(eta) * dx_du, x=u)


eta_fermi = brentq(lambda eta: filling(eta) - density / N_c, -15, 10)
f_occ = occupation(eta_fermi)
energy_ratio = simpson(x**1.5 * f_occ * dx_du, x=u) \
    / simpson(x**0.5 * f_occ * dx_du, x=u) / 1.5


def spread_scattering(power, eta):
    """tau ~ energy**power at fixed dc mobility: <tau^2>/<tau>^2, sigma."""
    f = occupation(eta)
    weight = x**1.5 * f * (1 - f) * dx_du
    weight = weight / simpson(weight, x=u)
    relative = x**power
    relative = relative / simpson(weight * relative, x=u)
    ratio = simpson(weight * relative**2, x=u)
    average = simpson(weight * relative / (1 - 1j * a * relative), x=u)
    return ratio, average / rho


for power in (1.5, -0.5):
    expected = gamma(2.5 + 2 * power) * gamma(2.5) / gamma(2.5 + power)**2
    # At eta = -20 the carriers are non-degenerate, as the gammas assume
    assert abs(spread_scattering(power, -20.0)[0] / expected - 1) < 1e-4
ratio_imp, sigma_imp = spread_scattering(1.5, eta_fermi)
ratio_ph, sigma_ph = spread_scattering(-0.5, eta_fermi)
depth_imp = numerical_depth(sigma_imp, eps)
depth_ph = numerical_depth(sigma_ph, eps)

# Other neglected effects
v_thermal = np.sqrt(3 * kB * temperature / (m_cond * m0))
free_path = v_thermal * tau
inside_field = 1e4                        # V/m, chosen weak probe
drift_ratio = mobility * inside_field / v_thermal
lattice_alpha = 10.0                      # 1/m, rough upper value for power
lattice_ratio = depth_full * lattice_alpha / 2
assert free_path / depth_full < 0.01
assert drift_ratio < 0.01 and lattice_ratio < 0.001
depth_rho_up = closed_depth(1.1 * rho, a, 1.1 * d)
hot = 350.0
scale = hot / temperature                 # assumed mobility ~ 1/T
depth_hot = closed_depth(scale * rho, a / scale, scale * d)

# p-type silicon of the same resistivity, rough mobility and mass
mobility_p, mass_p = 75e-4, 0.37
a_p = omega * mobility_p * mass_p * m0 / q
density_p = 1 / (q * mobility_p * rho)
depth_p = closed_depth(rho, a_p, d)


def pct(value):
    return 100 * (value / depth0 - 1)


print(f"frequency: {freq/1e12:.1f} THz")
print(f"angular frequency: {omega:.4e} rad/s")
print(f"resistivity: {rho*100:.3f} ohm cm")
print(f"dc conductivity: {0.01/rho:.1f} S/cm")
print(f"lattice relative permittivity: {eps_r:.1f}")
print(f"temperature: {temperature:.0f} K")
print(f"electron mobility (rough): {mobility*1e4:.0f} cm2/Vs")
print(f"longitudinal, transverse mass: {m_long:.3f}, {m_trans:.3f} m0")
print(f"conductivity mass: {m_cond:.4f} m0")
print(f"electron density: {density/1e6:.3e} cm^-3")
print(f"relaxation time: {tau*1e15:.2f} fs")
print(f"ohmic depth depth0: {depth0*1e6:.3f} um")
print(f"displacement ratio d: {d:.4f}")
print(f"inertia parameter a: {a:.4f}")
print(f"depth, displacement only: {depth_disp*1e6:.3f} um")
print(f"  change from depth0: {pct(depth_disp):+.2f} %")
print(f"depth, inertia only: {depth_inert*1e6:.3f} um")
print(f"  change from depth0: {pct(depth_inert):+.2f} %")
print(f"depth, both, first order: {depth_first*1e6:.3f} um")
print(f"depth, both, closed form: {depth_full*1e6:.3f} um")
print(f"  change from depth0: {pct(depth_full):+.2f} %")
print(f"depth, both, numerical field: {grid_full*1e6:.3f} um")
print(f"power depth, both: {depth_full*5e5:.3f} um")
print(f"measured coefficient of d: {coef_disp:+.4f}")
print(f"measured coefficient of a: {coef_inert:+.4f}")
print(f"frequency where d = 1: {freq/d/1e12:.1f} THz")
print(f"frequency where a = 1: {freq/a/1e12:.1f} THz")
print(f"p-type mobility, mass (rough): {mobility_p*1e4:.0f} cm2/Vs, "
      f"{mass_p:.2f} m0")
print(f"p-type hole density: {density_p/1e6:.3e} cm^-3")
print(f"p-type inertia parameter: {a_p:.4f}")
print(f"p-type depth, both: {depth_p*1e6:.3f} um")
print(f"band effective density of states: {N_c/1e6:.3e} cm^-3")
print(f"Fermi level minus band edge: {eta_fermi:.2f} kT")
print(f"mean energy / (3kT/2): {energy_ratio:.3f}")
print(f"impurity-type <tau^2>/<tau>^2: {ratio_imp:.3f}")
print(f"impurity-type depth: {depth_imp*1e6:.3f} um")
print(f"  change from depth0: {pct(depth_imp):+.2f} %")
print(f"phonon-type <tau^2>/<tau>^2: {ratio_ph:.3f}")
print(f"phonon-type depth: {depth_ph*1e6:.3f} um")
print(f"  change from depth0: {pct(depth_ph):+.2f} %")
print(f"thermal speed: {v_thermal*100:.2e} cm/s")
print(f"mean free path: {free_path*1e9:.2f} nm")
print(f"mean free path / depth: {free_path/depth_full:.2e}")
print(f"chosen field inside silicon: {inside_field/100:.0f} V/cm")
print(f"drift speed / thermal speed: {drift_ratio:.2e}")
print(f"lattice power absorption (rough upper): "
      f"{lattice_alpha/100:.1f} cm^-1")
print(f"undoped silicon / carrier field decay rate: {lattice_ratio:.1e}")
print(f"depth at 10 % higher resistivity: {depth_rho_up*1e6:.3f} um")
print(f"depth at {hot:.0f} K, mobility ~ 1/T: {depth_hot*1e6:.3f} um")
print("every check passed")
```

Output:

```
frequency: 1.0 THz
angular frequency: 6.2832e+12 rad/s
resistivity: 0.010 ohm cm
dc conductivity: 100.0 S/cm
lattice relative permittivity: 11.7
temperature: 300 K
electron mobility (rough): 140 cm2/Vs
longitudinal, transverse mass: 0.916, 0.190 m0
conductivity mass: 0.2582 m0
electron density: 4.458e+18 cm^-3
relaxation time: 20.55 fs
ohmic depth depth0: 5.033 um
displacement ratio d: 0.0651
inertia parameter a: 0.1291
depth, displacement only: 5.199 um
  change from depth0: +3.31 %
depth, inertia only: 4.758 um
  change from depth0: -5.46 %
depth, both, first order: 4.872 um
depth, both, closed form: 4.918 um
  change from depth0: -2.29 %
depth, both, numerical field: 4.918 um
power depth, both: 2.459 um
measured coefficient of d: +0.5001
measured coefficient of a: -0.4992
frequency where d = 1: 15.4 THz
frequency where a = 1: 7.7 THz
p-type mobility, mass (rough): 75 cm2/Vs, 0.37 m0
p-type hole density: 8.322e+18 cm^-3
p-type inertia parameter: 0.0991
p-type depth, both: 4.974 um
band effective density of states: 2.738e+19 cm^-3
Fermi level minus band edge: -1.76 kT
mean energy / (3kT/2): 1.029
impurity-type <tau^2>/<tau>^2: 1.888
impurity-type depth: 4.834 um
  change from depth0: -3.94 %
phonon-type <tau^2>/<tau>^2: 1.167
phonon-type depth: 4.897 um
  change from depth0: -2.71 %
thermal speed: 2.30e+07 cm/s
mean free path: 4.72 nm
mean free path / depth: 9.61e-04
chosen field inside silicon: 100 V/cm
drift speed / thermal speed: 6.09e-04
lattice power absorption (rough upper): 0.1 cm^-1
undoped silicon / carrier field decay rate: 2.5e-05
depth at 10 % higher resistivity: 5.175 um
depth at 350 K, mobility ~ 1/T: 5.378 um
every check passed
```
